# Wall scattering in thick wires of convex cross-section: a program that tests the result

```python
# Result under test: a thick free-electron wire with diffuse walls has
#   rho/rho0 - 1 = eps + o(lam),   eps = 3*lam*P/(16*A)
# lam: bulk mean free path, P: perimeter, A: area of the convex cross-section,
# rho0: bulk resistivity.  Conductivity ratio: sigma/sigma0 = 1 - delta,
# delta = eps - E, where E is the correction from chords of finite length.
# Leading form of E for small lam:
#   polygon:     E ~ lam^2/(5 pi A) * sum(1 + (pi-angle)*cot(angle))
#   smooth wall: E ~ 3 lam^3/(128 A) * integral of curvature^2 along the wall
# Lengths are in nm, except wire_length, which is in m.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.interpolate import CubicSpline
from scipy.special import ellipe
from scipy.stats import qmc

pi = np.pi


def gauss(count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (x + 1), 0.5 * w


def graded(count):
    """Nodes on (0,1) that crowd towards both ends."""
    v, w = gauss(count)
    return 3 * v**2 - 2 * v**3, w * 6 * v * (1 - v)


def polar_kernel(power):
    """Integral over polar angle q of sin^power cos^2 exp(-x/sin q)."""
    v, w = gauss(300)
    q = 0.5 * pi * v**2
    weight = 2 * w * pi * v * np.sin(q)**power * np.cos(q)**2
    root = np.linspace(0, 7, 1500)
    values = np.exp(-root[:, None]**2 / np.sin(q)) @ weight
    spline = CubicSpline(root, values)
    return lambda x: np.where(x < 49, spline(np.sqrt(np.minimum(x, 49))), 0.0)


area_kernel = polar_kernel(1)
wall_kernel = polar_kernel(2)


class Polygon:
    """Convex polygon with vertices in counterclockwise order."""

    def __init__(self, vertices):
        self.v = np.array(vertices, float)
        self.edge = np.roll(self.v, -1, axis=0) - self.v
        self.length = np.hypot(*self.edge.T)
        self.tangent = self.edge / self.length[:, None]
        self.normal = np.column_stack([self.tangent[:, 1], -self.tangent[:, 0]])
        self.offset = np.sum(self.normal * self.v, axis=1)
        nxt = np.roll(self.v, -1, axis=0)
        self.area = 0.5 * np.sum(self.v[:, 0] * nxt[:, 1] - self.v[:, 1] * nxt[:, 0])
        self.perimeter = self.length.sum()
        before = -np.roll(self.tangent, 1, axis=0)
        self.angles = np.arccos(np.sum(before * self.tangent, axis=1))

    def inside(self, r):
        return np.all(r @ self.normal.T < self.offset, axis=1)

    def exit(self, r, d):
        """Path parameter to the wall along d, and the index of the wall hit."""
        best = np.full(len(r), np.inf)
        index = np.zeros(len(r), int)
        for i, (n, h) in enumerate(zip(self.normal, self.offset)):
            speed = d @ n
            gap = np.maximum(h - r @ n, 0)
            t = np.where(speed > 1e-12, gap / np.maximum(speed, 1e-12), np.inf)
            closer = t < best
            best = np.where(closer, t, best)
            index = np.where(closer, i, index)
        return best, index


def leading(shape, lam):
    return 3 * lam * shape.perimeter / (16 * shape.area)


def corner_term(shape, lam):
    a = shape.angles
    return lam**2 / (5 * pi * shape.area) * np.sum(1 + (pi - a) / np.tan(a))


def chord_term(shape, lam):
    """E of a polygon by quadrature over wall points and chord directions."""
    x, wx = graded(90)
    y, wy = graded(80)
    total = 0.0
    sides = len(shape.v)
    for i in range(sides):
        tangent, inward = shape.tangent[i], -shape.normal[i]
        r = shape.v[i] + np.outer(x, shape.edge[i])
        for j in range(sides):
            if j == i:
                continue
            ends = []
            for vertex in (shape.v[j], shape.v[(j + 1) % sides]):
                to = vertex - r
                ends.append(np.arctan2(np.abs(to @ inward), to @ tangent))
            low, span = np.minimum(*ends), np.abs(ends[1] - ends[0])
            psi = low[:, None] + span[:, None] * y
            speed = (np.cos(psi) * (tangent @ shape.normal[j])
                     + np.sin(psi) * (inward @ shape.normal[j]))
            gap = shape.offset[j] - r @ shape.normal[j]
            chord = np.maximum(gap, 0)[:, None] / np.maximum(speed, 1e-14)
            inner = (np.sin(psi) * wall_kernel(chord / lam)) @ wy * span
            total += shape.length[i] * np.sum(wx * inner)
    return 3 * lam / (4 * pi * shape.area) * total


sobol = qmc.Sobol(3, seed=7).random_base2(20)


def back_paths(shape, hits=1, points=2**20):
    """In-plane path lengths back to successive wall hits, from sampled points."""
    u = sobol[:points]
    corner, top = shape.v.min(axis=0), shape.v.max(axis=0)
    r = corner + u[:, :2] * (top - corner)
    keep = shape.inside(r)
    r, phi = r[keep], 2 * pi * u[keep, 2]
    d = np.column_stack([np.cos(phi), np.sin(phi)])
    travelled, result = np.zeros(len(r)), []
    for _ in range(hits):
        t, index = shape.exit(r, d)
        travelled = travelled + t
        result.append(travelled)
        r = r + t[:, None] * d
        n = shape.normal[index]
        d = d - 2 * np.sum(d * n, axis=1)[:, None] * n
    return result


def sampled_delta(paths, lam, p=0.0):
    """delta from its definition; p is the specular fraction at the walls."""
    return sum((1 - p) * p**k * 1.5 * np.mean(area_kernel(path / lam))
               for k, path in enumerate(paths))


def random_flight(shape, lam, walkers=20000, steps=600, burn=30):
    """sigma/sigma0 from the diffusion constant along the wire."""
    rng = np.random.default_rng(11)
    corner, top = shape.v.min(axis=0), shape.v.max(axis=0)
    r = corner + rng.random((3 * walkers, 2)) * (top - corner)
    r = r[shape.inside(r)][:walkers]
    m = len(r)

    def isotropic():
        c, f = 2 * rng.random(m) - 1, 2 * pi * rng.random(m)
        s = np.sqrt(1 - c * c)
        return np.column_stack([s * np.cos(f), s * np.sin(f)]), c

    plane, axial = isotropic()
    squares = lengths = 0.0
    for step in range(steps + burn):
        free = rng.exponential(lam, m)
        wall, index = shape.exit(r, plane)
        hit = wall < free
        path = np.minimum(wall, free)
        r = r + path[:, None] * plane
        if step >= burn:
            squares += np.sum((path * axial)**2)
            lengths += np.sum(path)
        plane, axial = isotropic()
        u, f = rng.random(m), 2 * pi * rng.random(m)
        side = np.sqrt(1 - u)
        emitted = (-np.sqrt(u)[:, None] * shape.normal[index]
                   + (side * np.cos(f))[:, None] * shape.tangent[index])
        plane = np.where(hit[:, None], emitted, plane)
        axial = np.where(hit, side * np.sin(f), axial)
    return 3 * squares / (2 * lam * lengths)


# ---- the example line and a second polygon
top_width, bottom_width, height = 400.0, 300.0, 600.0
inset = 0.5 * (top_width - bottom_width)
line = Polygon([(inset, 0), (inset + bottom_width, 0),
                (top_width, height), (0, height)])
triangle = Polygon([(0, 0), (500, 0), (150, 400)])

# ---- wall integral over inward directions, wall normal along x
half_space = dblquad(lambda f, q: np.sin(q)**2 * np.cos(f) * np.cos(q)**2,
                     0, pi, -pi / 2, pi / 2)[0]
assert abs(half_space - pi / 4) < 1e-8

# ---- slope of delta at zero mean free path, from the definition
line_paths = back_paths(line)
triangle_paths = back_paths(triangle)


def slope(paths, area, perimeter):
    fine, coarse = [sampled_delta(paths, lam) * area / (lam * perimeter)
                    for lam in (20.0, 40.0)]
    return 2 * fine - coarse


slope_line = slope(line_paths, line.area, line.perimeter)
slope_triangle = slope(triangle_paths, triangle.area, triangle.perimeter)

semi_a, semi_b = 300.0, 200.0
xy = (2 * sobol[:, :2] - 1) * [semi_a, semi_b]
keep = (xy[:, 0] / semi_a)**2 + (xy[:, 1] / semi_b)**2 < 1
px, py = xy[keep, 0] / semi_a, xy[keep, 1] / semi_b
phi = 2 * pi * sobol[keep, 2]
dx, dy = np.cos(phi) / semi_a, np.sin(phi) / semi_b
qa, qb, qc = dx**2 + dy**2, px * dx + py * dy, px**2 + py**2 - 1
ellipse_paths = [(-qb + np.sqrt(qb**2 - qa * qc)) / qa]
ellipse_area = pi * semi_a * semi_b
ellipse_perimeter = 4 * semi_a * ellipe(1 - (semi_b / semi_a)**2)
slope_ellipse = slope(ellipse_paths, ellipse_area, ellipse_perimeter)
for value in (slope_line, slope_triangle, slope_ellipse):
    assert abs(value / (3 / 16) - 1) < 0.01      # sampling and extrapolation error

# ---- wall form against the definition and against the random flight
lam_area, lam_flight = 100.0, 150.0
delta_area = sampled_delta(line_paths, lam_area)
delta_wall = leading(line, lam_area) - chord_term(line, lam_area)
assert abs(delta_area / delta_wall - 1) < 3e-3
flight_ratio = random_flight(line, lam_flight)
wall_ratio = 1 - leading(line, lam_flight) + chord_term(line, lam_flight)
assert abs(flight_ratio - wall_ratio) < 0.005    # well above the standard error

# ---- corner term and curvature term against chord quadrature
corner_checks = [chord_term(s, 20.0) / corner_term(s, 20.0) for s in (line, triangle)]
for value in corner_checks:
    assert abs(value - 1) < 3e-3

lam_smooth = 4.0
t = 2 * pi * np.arange(400) / 400
speed_t = np.hypot(semi_a * np.sin(t), semi_b * np.cos(t))
tx, ty = -semi_a * np.sin(t) / speed_t, semi_b * np.cos(t) / speed_t
node, weight = graded(160)
psi = pi * node
ex = np.outer(tx, np.cos(psi)) - np.outer(ty, np.sin(psi))
ey = np.outer(ty, np.cos(psi)) + np.outer(tx, np.sin(psi))
chord = (-2 * (np.cos(t)[:, None] * ex / semi_a + np.sin(t)[:, None] * ey / semi_b)
         / ((ex / semi_a)**2 + (ey / semi_b)**2))
inner = (np.sin(psi) * wall_kernel(np.maximum(chord, 0) / lam_smooth)) @ weight * pi
ds = speed_t * 2 * pi / 400
smooth_quadrature = 3 * lam_smooth / (4 * pi * ellipse_area) * np.sum(ds * inner)
curvature = semi_a * semi_b / speed_t**3
smooth_formula = 3 * lam_smooth**3 / (128 * ellipse_area) * np.sum(ds * curvature**2)
smooth_check = smooth_quadrature / smooth_formula
assert abs(smooth_check - 1) < 0.02              # next order in lam/radius

# ---- specular fraction p multiplies the leading term by 1-p
specular = 0.2
mirror_paths = back_paths(line, hits=6, points=2**19)
specular_factor = (sampled_delta(mirror_paths, 20.0, specular)
                   / sampled_delta(mirror_paths[:1], 20.0))
assert abs(specular_factor - (1 - specular)) < 0.01

# ---- confinement: fraction of transverse modes lost is P/(k A)
box_a, box_b, k_test = 1.0, 1.37, 2000.0
i = np.arange(1, int(k_test * box_a / pi) + 1)
modes = np.sum(np.floor(box_b / pi * np.sqrt(k_test**2 - (pi * i / box_a)**2)))
lost = 1 - modes / (box_a * box_b * k_test**2 / (4 * pi))
lost_formula = 2 * (box_a + box_b) / (k_test * box_a * box_b)
assert abs(lost / lost_formula - 1) < 0.15       # lattice-count fluctuations

# ---- worked example
density, lam, temperature = 8e28, 40.0, 300.0    # m^-3, nm, K
k_fermi = (3 * pi**2 * density)**(1 / 3)
e_fermi = (const.hbar * k_fermi)**2 / (2 * const.m_e)
rho0 = const.hbar * k_fermi / (density * const.e**2 * lam * 1e-9)
eps = leading(line, lam)
corner = corner_term(line, lam)
delta = eps - chord_term(line, lam)
full = 1 / (1 - delta) - 1
second = eps + eps**2 - corner
assert abs(second - full) < 1e-3
assert abs(full - eps) < 0.1 * eps
wire_length = 100e-6
resistance_bulk = rho0 * wire_length / (line.area * 1e-18)

# ---- effects outside the model
grain, reflection, liner, hot = 300.0, 0.2, 3.0, 378.0
grain_alpha = lam / grain * reflection / (1 - reflection)
grain_rise = 1 / quad(lambda x: 3 * x**3 / (x + grain_alpha), 0, 1)[0] - 1
liner_loss = (line.perimeter - top_width) * liner / line.area
lam_hot = lam * temperature / hot

print(f"half-space wall integral: {half_space:.6f} (pi/4 = {pi/4:.6f})")
print(f"target slope 3/16: {3/16:.5f}")
print(f"sampled slope, trapezoid: {slope_line:.5f}")
print(f"sampled slope, triangle: {slope_triangle:.5f}")
print(f"sampled slope, ellipse: {slope_ellipse:.5f}")
print(f"delta at path {lam_area:.0f} nm, area sampling: {delta_area:.5f}")
print(f"delta at path {lam_area:.0f} nm, wall form: {delta_wall:.5f}")
print(f"sigma/sigma0 at path {lam_flight:.0f} nm, random flight: {flight_ratio:.4f}")
print(f"sigma/sigma0 at path {lam_flight:.0f} nm, wall form: {wall_ratio:.4f}")
print(f"corner term, quadrature/formula, trapezoid: {corner_checks[0]:.5f}")
print(f"corner term, quadrature/formula, triangle: {corner_checks[1]:.5f}")
print(f"curvature term, quadrature/formula, ellipse: {smooth_check:.4f}")
print(f"wall-term factor at specular fraction {specular}: {specular_factor:.4f}")
print(f"mode loss, count/formula: {lost/lost_formula:.3f}")
print("--- example line ---")
print(f"top, bottom, height: {top_width:.0f}, {bottom_width:.0f}, {height:.0f} nm")
print(f"perimeter: {line.perimeter:.1f} nm")
print(f"area: {line.area:.0f} nm^2")
print(f"corner angles: {np.round(np.degrees(line.angles), 2)} degrees")
print(f"electron density: {density:.1e} m^-3")
print(f"mean free path: {lam:.0f} nm at {temperature:.0f} K")
print(f"Fermi wavenumber: {k_fermi*1e-9:.3f} nm^-1")
print(f"Fermi energy: {e_fermi/const.e:.3f} eV")
print(f"bulk resistivity: {rho0*1e8:.4f} uOhm cm")
print(f"bulk resistivity times path: {rho0*lam*1e-9:.4e} Ohm m^2")
print(f"leading fractional increase: {eps:.5f}")
print(f"its square: {eps**2:.5f}")
print(f"corner term E: {corner:.5f}")
print(f"increase to second order: {second:.5f}")
print(f"increase, full model quadrature: {full:.5f}")
print(f"leading added resistivity: {rho0*eps*1e8:.4f} uOhm cm")
print(f"line resistivity, leading: {rho0*(1+eps)*1e8:.4f} uOhm cm")
print(f"line resistivity, full model: {rho0*(1+full)*1e8:.4f} uOhm cm")
print(f"resistance of {wire_length*1e6:.0f} um, bulk value: {resistance_bulk:.3f} Ohm")
print(f"same, full model: {resistance_bulk*(1+full):.3f} Ohm")
print("--- effects outside the model, as fractions ---")
print(f"leading-term change for specular fraction {specular}: {-specular*eps:.4f}")
print(f"grain size {grain:.0f} nm, reflection {reflection}: +{grain_rise:.4f}")
print(f"area lost to a {liner:.0f} nm liner, three sides: {liner_loss:.4f}")
print(f"bulk resistivity rise at {hot:.0f} K, path as 1/T: {hot/temperature-1:.3f}")
print(f"leading wall increase at {hot:.0f} K: {leading(line, lam_hot):.5f}")
print(f"thermal energy / Fermi energy: {const.k*temperature/e_fermi:.5f}")
print(f"transverse modes lost: {line.perimeter/(k_fermi*1e-9*line.area):.5f}")
print("all assertions hold")
```

Output:

```
half-space wall integral: 0.785398 (pi/4 = 0.785398)
target slope 3/16: 0.18750
sampled slope, trapezoid: 0.18750
sampled slope, triangle: 0.18787
sampled slope, ellipse: 0.18732
delta at path 100 nm, area sampling: 0.15742
delta at path 100 nm, wall form: 0.15742
sigma/sigma0 at path 150 nm, random flight: 0.7744
sigma/sigma0 at path 150 nm, wall form: 0.7749
corner term, quadrature/formula, trapezoid: 1.00000
corner term, quadrature/formula, triangle: 1.00000
curvature term, quadrature/formula, ellipse: 1.0002
wall-term factor at specular fraction 0.2: 0.8023
mode loss, count/formula: 1.000
--- example line ---
top, bottom, height: 400, 300, 600 nm
perimeter: 1904.2 nm
area: 210000 nm^2
corner angles: [94.76 94.76 85.24 85.24] degrees
electron density: 8.0e+28 m^-3
mean free path: 40 nm at 300 K
Fermi wavenumber: 13.330 nm^-1
Fermi energy: 6.770 eV
bulk resistivity: 1.7114 uOhm cm
bulk resistivity times path: 6.8455e-16 Ohm m^2
leading fractional increase: 0.06801
its square: 0.00462
corner term E: 0.00195
increase to second order: 0.07068
increase, full model quadrature: 0.07072
leading added resistivity: 0.1164 uOhm cm
line resistivity, leading: 1.8277 uOhm cm
line resistivity, full model: 1.8324 uOhm cm
resistance of 100 um, bulk value: 8.149 Ohm
same, full model: 8.726 Ohm
--- effects outside the model, as fractions ---
leading-term change for specular fraction 0.2: -0.0136
grain size 300 nm, reflection 0.2: +0.0494
area lost to a 3 nm liner, three sides: 0.0215
bulk resistivity rise at 378 K, path as 1/T: 0.260
leading wall increase at 378 K: 0.05397
thermal energy / Fermi energy: 0.00382
transverse modes lost: 0.00068
all assertions hold
```
